# Threshold of the propagating spin wave under a nanocontact

I want the smallest spin-transfer drive at which a perpendicularly magnetised film becomes unstable under a circular contact, and the wave number of the mode that appears. I reduce the equation of motion to a matching condition at the rim of the contact, solve it without damping, check that no other mode starts earlier, and then restore the damping.

## 1. Premises

1. The film is infinite in the $xy$ plane and has thickness $d$, saturation magnetisation $M_s$ and exchange stiffness $A$. The unit magnetisation $\mathbf m$ does not vary across the thickness. There is no thermal noise.

2. The effective field is
$$\mathbf B_{\rm eff}=\frac{2A}{M_s}\nabla^2\mathbf m+(B_a+B_Km_z)\,\hat{\mathbf z}.$$
Here $B_a$ is the applied field and $B_K$ is the perpendicular anisotropy field minus the local demagnetising field $\mu_0M_s$. I take $B_a+B_K>0$. The model contains no nonlocal dipolar field and no field of the current.

3. A current $I$ crosses the film uniformly within a disc of radius $R$, with its spin polarisation fixed along $z$. It exerts a damping-like torque of constant efficiency $\eta$, and $I>0$ is the polarity that pushes $\mathbf m$ away from $+\hat{\mathbf z}$. The motion obeys the Landau–Lifshitz–Gilbert equation with the Slonczewski torque,
$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B_{\rm eff}+\alpha\,\mathbf m\times\dot{\mathbf m}+\Gamma\,\Theta\;\mathbf m\times(\mathbf m\times\hat{\mathbf z}),\qquad
\Gamma=\frac{\gamma\hbar\eta I}{2eM_sd\,\pi R^2}.\tag{1}$$
The gyromagnetic ratio $\gamma$, the Gilbert constant $\alpha$ and the elementary charge $e$ are positive. The function $\Theta$ equals 1 for $r<R$ and 0 for $r>R$.

4. The threshold is that of linear instability of the state $\mathbf m=\hat{\mathbf z}$, so I keep terms of first order in $m_x$ and $m_y$.

5. The damping is weak, in the sense that the parameter $g$ defined in (5) is small compared with one.

All rates below are amplitude rates, and $\omega$ is an angular frequency.

## 2. The linear wave equation

I define
$$\omega_0=\gamma(B_a+B_K),\qquad D=\frac{2\gamma A}{M_s}.$$
To first order $m_z=1$, so that $\gamma\mathbf B_{\rm eff}=(D\nabla^2m_x,\,D\nabla^2m_y,\,\omega_0)$ and $\mathbf m\times(\mathbf m\times\hat{\mathbf z})=(m_x,m_y,0)$. The transverse components of (1) are then
$$\dot m_x=-(\omega_0-D\nabla^2)m_y-\alpha\dot m_y+\Gamma\Theta m_x,$$
$$\dot m_y=(\omega_0-D\nabla^2)m_x+\alpha\dot m_x+\Gamma\Theta m_y.$$
Subtracting $i$ times the second equation from the first gives one equation for $\psi=m_x-im_y$:
$$(1+i\alpha)\,\dot\psi=-i(\omega_0-D\nabla^2)\psi+\Gamma\Theta\,\psi.\tag{2}$$

Without current, a plane wave $\exp(i\mathbf k\cdot\mathbf r-i\omega t)$ has
$$\omega=\frac{\omega_0+Dk^2}{1+i\alpha}.\tag{3}$$
For $\alpha\to0$ this is the quadratic dispersion $\omega_0+Dk^2$. The amplitude decays at the rate $-\operatorname{Im}\omega=\alpha\operatorname{Re}\omega$.

With current, I put $\psi=u(\mathbf r)\exp(-i\omega t)$ into (2) and obtain
$$D\nabla^2u+\left(\omega-\omega_0+iG-i\Gamma\Theta\right)u=0,\qquad G\equiv\alpha\omega.\tag{4}$$
For real $\omega$, $G$ is the amplitude-damping rate at the frequency of the mode. The drive $\Gamma$ enters with the opposite sign, so it is a negative amplitude-damping rate confined to the disc.

## 3. The threshold as an eigenvalue problem

At $\Gamma=0$ the whole spectrum (3) lies below the real axis. The torque term is bounded and vanishes outside a finite region, so by Weyl's theorem it leaves the continuous spectrum in place. It can add isolated eigenvalues, which move continuously with $\Gamma$. The threshold is therefore the smallest $\Gamma$ for which (4) has a square-integrable solution with real $\omega$.

For such a solution I multiply (4) by $u^*$ and integrate over the plane. The real and imaginary parts are
$$(\omega-\omega_0)\int|u|^2\,d^2r=D\int|\nabla u|^2\,d^2r,\qquad \Gamma\int_{r<R}|u|^2\,d^2r=G\int|u|^2\,d^2r.$$
The first relation gives $\omega>\omega_0$: the mode lies within the band of propagating waves, and $G>0$. The second then gives $\Gamma>G$, because the gain acts on the disc while the loss acts on the whole film.

I measure lengths in units of $R$ and rates in units of $D/R^2$:
$$\rho=\frac rR,\qquad \nu=\frac{(\omega-\omega_0)R^2}{D},\qquad g=\frac{GR^2}{D},\qquad p=\frac{(\Gamma-G)R^2}{D}.\tag{5}$$
The numbers $\nu$, $g$ and $p$ are positive, and $p$ is the net gain under the contact. Circular symmetry lets me write $u=f(\rho)\exp(i\ell\varphi)$ with integer $\ell$. Equation (4) becomes
$$\frac1\rho(\rho f')'-\frac{\ell^2}{\rho^2}f+\lambda f=0,\qquad
\lambda=\begin{cases}z=\nu-ip,&\rho<1,\\ w=\nu+ig,&\rho>1.\end{cases}\tag{6}$$
From here on $z$ denotes this complex number. Since $\ell$ enters as $\ell^2$, I take $\ell\ge0$.

## 4. Matching at the rim

Inside the disc, regularity at the origin selects $J_\ell(\sqrt z\,\rho)$. Outside I write $q=kR=\sqrt w$, with $q$ in the first quadrant. The Hankel function of the first kind, $H_\ell=J_\ell+iY_\ell$, behaves at large distance as
$$H_\ell(q\rho)\propto\rho^{-1/2}\exp(iq\rho).$$
It decays because $\operatorname{Im}q>0$, and with the factor $\exp(-i\omega t)$ it travels outwards because $\operatorname{Re}q>0$. The Hankel function of the second kind grows and is excluded. In the limit $g\to0$, $q$ becomes real and this choice becomes the condition of outgoing radiation.

The function $H_\ell$ has no zeros in the first quadrant, so I can normalise $f(1)=1$. I define $F=-f'(1)$. The coefficient $\lambda$ has a finite jump at the rim, so both $f$ and $f'$ are continuous there. For $\ell=0$, the relations $J_0'=-J_1$ and $H_0'=-H_1$ turn this into
$$\Delta\equiv F_{\rm in}(z)-F_{\rm out}(w)=0,\qquad
F_{\rm in}=\frac{\sqrt z\,J_1(\sqrt z)}{J_0(\sqrt z)},\qquad
F_{\rm out}=\frac{q\,H_1(q)}{H_0(q)}.\tag{7}$$
At given $g$ this is one complex equation for the two real unknowns $\nu$ and $p$.

I also need two balance relations, valid for any $\ell$. Let
$$N(\rho)=\int_0^\rho|f|^2s\,ds,\qquad N=N(1),\qquad E=\int_0^1\left(|f'|^2+\frac{\ell^2}{\rho^2}|f|^2\right)\rho\,d\rho.$$
I multiply (6) by $\rho f^*$ and integrate by parts from the origin to a radius $\rho\le1$. The imaginary part is
$$\rho\operatorname{Im}(f^*f')=pN(\rho),\qquad\text{so that}\qquad pN=-\operatorname{Im}F.\tag{8}$$
The real part, taken at $\rho=1$, is
$$\nu N=E+\operatorname{Re}F.\tag{9}$$
The left side of the first equation in (8) is the outward flux of $|\psi|^2$. Of the total gain $(p+g)N$, the part $gN$ is therefore lost to damping under the contact, and the part $pN$ is carried across the rim by the wave.

## 5. The symmetric mode without damping

At $g=0$ I have $w=\nu=q^2$, and (7) contains no parameter. Its root is a pair of pure numbers, which I find by Newton's method.

For either $C=J$ or $C=H$, the identities $C_0'=-C_1$ and $(xC_1)'=xC_0$ show that $F=xC_1/C_0$ obeys $dF/dx=x+F^2/x$. The derivatives with respect to $z$ and $w$ are thus
$$U\equiv\frac{dF_{\rm in}}{dz}=\frac{z+F_{\rm in}^2}{2z},\qquad V\equiv\frac{dF_{\rm out}}{dw}=\frac{w+F_{\rm out}^2}{2w}.$$
With $W=U-V$, small changes of the three variables change the mismatch by
$$\delta\Delta=W\,\delta\nu-iU\,\delta p-iV\,\delta g.\tag{10}$$

A Newton step at fixed $g$ sets $\delta\Delta=-\Delta$. Multiplying by $U^*$ and taking the real part eliminates $\delta p$. Multiplying by $W^*$ and taking the imaginary part eliminates $\delta\nu$. The step is
$$\delta\nu=-\frac{\operatorname{Re}(\Delta\,U^*)}{\operatorname{Re}(UW^*)},\qquad
\delta p=\frac{\operatorname{Im}(\Delta\,W^*)}{\operatorname{Re}(UW^*)}.\tag{11}$$
From the starting values $\nu$ = 1.4 and $p$ = 1.9, three steps give

- frequency shift $\nu_0$ = 1.428,
- wave number $q_0=\sqrt{\nu_0}$ = 1.195,
- net gain $p_0$ = 1.863.

The gain is finite although the film has no damping. By (8), all of it is spent on the wave that leaves the disc.

## 6. No other mode starts earlier

A root of (7) is the threshold if no other root, for any $\ell$, has a smaller $p$. I check this at $g=0$.

### A lower bound on the gain

For real $q$ let $S_\ell(q)=|H_\ell(q)|^2$. Outside the disc $F=-qH_\ell'/H_\ell$. With the Wronskian $J_\ell Y_\ell'-Y_\ell J_\ell'=2/(\pi q)$ this gives
$$\operatorname{Re}F=-\frac{qS_\ell'}{2S_\ell},\qquad \operatorname{Im}F=-\frac{2}{\pi S_\ell}.\tag{12}$$
By (8), $p=2/(\pi S_\ell N)$, so an upper bound on $N$ is a lower bound on $p$.

To get one, I multiply (6) by $\rho^2f'^*$, take the real part and integrate from 0 to 1. The derivative term gives $|F|^2/2$. The centrifugal term gives $-\ell^2/2$, since $f(0)=0$ for $\ell\ne0$. The term in $\nu$ gives $\nu(1/2-N)$ after an integration by parts. The term in $p$ has the integrand $-p\rho^2\operatorname{Im}(f^*f')$, which equals $-p^2\rho N(\rho)$ by (8). Together,
$$\tfrac12\left(|F|^2+\nu-\ell^2\right)=\nu N+p^2\int_0^1\rho N(\rho)\,d\rho.\tag{13}$$
The last term is positive. Dropping it bounds $N$ from above, and with $\nu=q^2$ I find
$$p\ge\frac{4q^2}{\pi Q_\ell(q)},\qquad Q_\ell=q^2|H_\ell'|^2+(q^2-\ell^2)S_\ell.\tag{14}$$

I use two known consequences of Nicholson's integral for $J_\ell^2+Y_\ell^2$. The function $S_\ell$ decreases with $q$ for every $\ell$. For $\ell\ge1$ the product $qS_\ell$ also decreases, and tends to $2/\pi$.

### Modes with $\ell\ge1$

Bessel's equation gives $Q_\ell'=2qS_\ell$, which is at least $4/\pi$. The large-argument expansion of $H_\ell$ gives $Q_\ell-4q/\pi\to0$. This difference therefore rises towards zero, so $Q_\ell\le4q/\pi$, and (14) reduces to $p\ge q$.

Next I bound $q$. Because $qS_\ell$ decreases, (12) gives $\operatorname{Re}F\ge1/2$. With $\ell^2\ge1$ and $f(1)=1$, equation (9) then implies
$$q^2N\ge\int_0^1\left(|f'|^2+\frac{|f|^2}{\rho^2}\right)\rho\,d\rho+\tfrac12|f(1)|^2\ge x_1^2N.$$
The second inequality is Rayleigh's principle. The minimising function is $J_1(x_1\rho)$, where $x_1$ is the first positive root of the natural boundary condition $xJ_1'(x)+J_1(x)/2=0$. Its value is $x_1$ = 2.166. Every mode with $\ell\ge1$ thus needs $p\ge x_1$, which exceeds $p_0$.

### Other modes with $\ell=0$

Here $Q_0=q^2(S_0+S_1)$, and (14) reads
$$p\ge\frac{4}{\pi(S_0+S_1)}.$$
The right side increases with $q$ and reaches $p_0$ at $q_{\max}$ = 1.92. A competing root must lie in the rectangle $0<q\le q_{\max}$, $0<p\le p_0$.

In terms of the positive zeros $j_n$ of $J_0$, the partial-fraction expansion is $F_{\rm in}=\sum_n2z/(j_n^2-z)$. Its parts are
$$\operatorname{Re}F_{\rm in}=2\sum_n\left[\frac{j_n^2(j_n^2-\nu)}{(j_n^2-\nu)^2+p^2}-1\right],\qquad
\operatorname{Im}F_{\rm in}=-2\sum_n\frac{j_n^2\,p}{(j_n^2-\nu)^2+p^2}.$$
Every term of both sums decreases with $p$ as long as $p<j_1^2-\nu$. This holds throughout the rectangle, because $j_1^2-q_{\max}^2$ = 2.10 exceeds $p_0$. Since $F_{\rm out}$ does not depend on $p$, both $\operatorname{Re}\Delta$ and $\operatorname{Im}\Delta$ decrease with $p$ at fixed $q$.

The search now reduces to signs along two line segments. I evaluate these numerically, at 40 equally spaced points on each.

- For $q<q_0$, on the line $p=p_0q/q_0$, I find $\operatorname{Re}\Delta<0$ and $\operatorname{Im}\Delta>0$. The real part can then vanish only below the line and the imaginary part only above it, so they have no common zero.
- For $q_0<q\le q_{\max}$, on the line $p=p_0$, I find $\operatorname{Re}\Delta>0$. The real part then stays positive for all smaller $p$.

No root hides at $q\to0$ either. There $\operatorname{Re}F_{\rm in}$ is bounded above by its value at $p=0$, which is of order $q^2$, while $\operatorname{Re}F_{\rm out}\simeq1/\ln(1/q)$ vanishes more slowly. I conclude that the symmetric mode $(q_0,p_0)$ is the first to become unstable in the limit of vanishing damping.

## 7. Damping to first order

At the root, the denominator in (11) is $\operatorname{Re}(UW^*)$ = 0.251. It is not zero, so the implicit function theorem continues the root smoothly to small $g$. Setting $\delta\Delta=0$ in (10) is the same problem as the Newton step, with $\Delta$ replaced by $-iVg$. Hence
$$\nu=\nu_0+b\,g+O(g^2),\qquad b=-\frac{\operatorname{Im}(VU^*)}{\operatorname{Re}(UW^*)},$$
$$p=p_0-\frac{\operatorname{Re}(VW^*)}{\operatorname{Re}(UW^*)}\,g+O(g^2).$$
The drive is $\Gamma R^2/D=p+g$. Using $U-V=W$, I get
$$p+g=p_0+c\,g+O(g^2),\qquad c=\frac{|W|^2}{\operatorname{Re}(UW^*)}.$$
Evaluated at the root, the coefficients are $b$ = 0.815 and $c$ = 1.004. In physical units, to first order in $g$,
$$\Gamma_{\rm th}=p_0\frac{D}{R^2}+cG,\qquad \omega=\omega_0+\nu_0\frac{D}{R^2}+bG.\tag{15}$$

The coefficient $c$ differs from one by less than one percent. Replacing it by one, and keeping the leading order in the wave number, I arrive at the result:
$$k\approx\frac{q_0}{R},\qquad \Gamma_{\rm th}\approx G+p_0\frac{D}{R^2},\tag{16}$$
with **$q_0$ ≈ 1.2 and $p_0$ ≈ 1.86**. To this order $G=\alpha(\omega_0+\nu_0D/R^2)$. The result holds under premises 1 to 4 for $G\ll D/R^2$.

Inserting (16) and $D=2\gamma A/M_s$ into the definition of $\Gamma$ in (1) gives the threshold current,
$$I_{\rm th}\approx\frac{4\pi p_0\,eAd}{\hbar\eta}+\frac{2\pi eM_sdR^2}{\gamma\hbar\eta}\,G.\tag{17}$$
The first term pays for the radiation. It is independent of the radius, because the required rate scales as $1/R^2$ and the driven area as $R^2$. The second term pays for the damping under the contact.

## 8. Illustration: a Co/Ni multilayer with a 100 nm contact

I represent the multilayer by one homogeneous model film and take the contact diameter to be 100 nm, so $R$ = 50 nm. All film parameters in the table are assumed, and the results are those of this model.

| Assumed parameter | Value |
|---|---|
| Magnetisation $M_s$ | 6 × 10⁵ A/m |
| Exchange stiffness $A$ | 10⁻¹¹ J/m |
| Thickness $d$ | 4 nm |
| Net anisotropy field $B_K$ | 0.2 T |
| Gilbert constant $\alpha$ | 0.01 |
| Torque efficiency $\eta$ | 0.4 |
| Landé factor $g_L$, with $\gamma=g_L\mu_B/\hbar$ | 2 |

In an applied field of 0.1 T the bottom of the band is at $\omega_0/2\pi$ = 8.40 GHz. The dispersion coefficient is $D$ = 5.86 × 10⁻⁶ m²/s, and the unit of rate is $D/R^2$ = 2.35 ns⁻¹. The radiation term in (16) is then 4.37 ns⁻¹, and the damping parameter is $g$ = 0.24.

To test (16) at this value of $g$, I also solve (7) on the same branch without expanding in the damping. I put $w=\nu+i\alpha(\omega_0R^2/D+\nu)$, which changes $W$ in the Newton step (11) to $U-(1+i\alpha)V$.

| Quantity | From (16) and (17), with $\omega=\omega_0+\nu_0D/R^2$ | From (7) at finite damping |
|---|---|---|
| $\operatorname{Re}(kR)$ | 1.19 | 1.27 |
| $\omega/2\pi$ (GHz) | 8.93 | 9.00 |
| $G$ (ns⁻¹) | 0.561 | 0.565 |
| $\Gamma_{\rm th}$ (ns⁻¹) | 4.930 | 4.928 |
| $I_{\rm th}$ (mA) | 4.013 | 4.012 |

The two thresholds differ by less than one percent. In the finite-damping solution the emitted wave has a wavelength $2\pi R/\operatorname{Re}q$ = 247 nm. Apart from the geometric factor $\rho^{-1/2}$, its amplitude decays over a length $R/\operatorname{Im}q$ = 530 nm. By (8), the fraction of the gain that is carried across the rim is $p/(p+g)$ = 89 percent, so radiation sets the larger part of the model's threshold current of 4.0 mA.